# Fixed amplitudes, orbital invariance and size consistency of the SP ansatz: verification in Python

```python
"""
Result under test: the fixed-amplitude (SP) geminal
    Q12 f12 (3/8 + 1/8 p12) phi_i(1) phi_j(2),  f12 = -exp(-gamma r12)/gamma,
follows from the first-order cusp slopes 1/2 (singlet) and 1/4 (triplet), and
its MP2-F12 energy is invariant to occupied rotations and size consistent.
p12 swaps spatial coordinates; Q12 = (1-O1)(1-O2) - V1V2, with O the occupied
and V the virtual orbital-basis projector. Atomic units throughout.
Model fragment: 4 electrons, two Gaussian-smeared positive charges, s Gaussians.
All operators are matrices in the union of orbital and complementary basis.
Pair functions are matrices U[(ab),(ij)]; G holds the Coulomb integrals.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import (block_diag, eigh, eigh_tridiagonal,
                          solve_sylvester)
from scipy.special import erf

GAMMA = 1.0          # inverse length of the Slater correlation factor
SMEAR = 4.0          # Gaussian exponent of the smeared positive charges
CHARGES = [2.5, 1.5]
BOND = 2.0


# ---------- cusp slopes from the first-order equation in a harmonic trap ----
def first_order_slope(l, n=2400, r_max=12.0):
    """Slope at r=0 of (first-order / zeroth-order) relative wavefunction."""
    h = r_max / n
    r = h * np.arange(1, n + 1)
    diag = 2 / h**2 + l * (l + 1) / r**2 + r**2 / 4
    off = -np.ones(n - 1) / h**2
    e0, vec = eigh_tridiagonal(diag, off, select='i', select_range=(0, 0))
    chi0 = vec[:, 0]
    e1 = np.sum(chi0**2 / r)
    mat = np.diag(diag - e0[0]) + np.diag(off, 1) + np.diag(off, -1)
    mat += np.outer(chi0, chi0)
    chi1 = np.linalg.solve(mat, -(1 / r - e1) * chi0)
    window = (r > 0.2) & (r < 1.0)
    return np.polyfit(r[window], (chi1 / chi0)[window], 6)[-2]


slopes = [first_order_slope(l) for l in range(3)]
for l, slope in enumerate(slopes):
    assert abs(slope - 1 / (2 * l + 2)) < 2e-3   # grid and extrapolation error
direct = (slopes[0] + slopes[1]) / 2
exchanged = (slopes[0] - slopes[1]) / 2
assert abs(direct - 3 / 8) < 2e-3 and abs(exchanged - 1 / 8) < 2e-3

# ---------- residual of the pair equation close to coalescence --------------
X = sp.symbols('x1 y1 z1 x2 y2 z2', real=True)
CA, CB = sp.symbols('ca cb', real=True)


def orb_i(q):
    return sp.exp(-(q[0]**2 + q[1]**2 + q[2]**2))


def orb_j(q):
    return (1 + q[0]) * sp.exp(-(q[0]**2 + q[1]**2 + q[2]**2) / 2)


r12 = sp.sqrt(sum((X[k] - X[k + 3])**2 for k in range(3)))
prod_ij = orb_i(X[:3]) * orb_j(X[3:])
prod_ji = orb_j(X[:3]) * orb_i(X[3:])
geminal = -sp.exp(-GAMMA * r12) / GAMMA * (CA * prod_ij + CB * prod_ji)
residual = -sum(sp.diff(geminal, q, 2) for q in X) / 2 + prod_ij / r12
residual_num = sp.lambdify((*X, CA, CB), residual, 'numpy')


def residual_spread(ca, cb):
    """Largest residual difference over six axis directions, two distances."""
    centre = np.array([0.3, 0.2, -0.1])
    vals = []
    for eps in (1e-4, 5e-5):
        for n in np.vstack([np.eye(3), -np.eye(3)]):
            vals.append(residual_num(*(centre + eps * n / 2),
                                     *(centre - eps * n / 2), ca, cb))
    return max(vals) - min(vals)


spread_sp = residual_spread(3 / 8, 1 / 8)
spread_half = residual_spread(1 / 2, 0.0)
assert spread_sp < 5e-3          # vanishes linearly with the distance 1e-4
assert spread_half > 0.1         # triplet part remains discontinuous

# ---------- which tensors commute with every unitary R x R ------------------
rng = np.random.default_rng(7)
rows = []
for _ in range(3):
    z = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
    unitary = np.linalg.qr(z)[0]
    m = np.kron(unitary, unitary)
    rows.append(np.kron(m, np.eye(9)) - np.kron(np.eye(9), m.T))
sing = np.linalg.svd(np.vstack(rows), compute_uv=False)
n_invariant = int(np.sum(sing < 1e-9))
assert n_invariant == 2


# ---------- integrals over s Gaussians --------------------------------------
def mean_coulomb(rho, dist2):
    """Average of 1/s over a unit Gaussian of exponent rho at given distance."""
    x = np.maximum(np.sqrt(rho * dist2), 1e-10)
    return np.sqrt(rho) * erf(x) / x


def mean_slater(rho, dist2):
    """Average of exp(-GAMMA s), by a Gaussian integral transform."""
    total = np.zeros(np.broadcast(rho, dist2).shape)
    step = 0.3
    for t in np.exp(np.arange(-5.0, 16.0, step)):
        weight = step * GAMMA / (2 * np.sqrt(np.pi * t))
        weight *= np.exp(-GAMMA**2 / (4 * t))
        ratio = rho / (rho + t)
        total += weight * ratio * np.sqrt(ratio) * np.exp(-ratio * t * dist2)
    return total


def radial_average(kernel, rho, d):
    def integrand(s):
        return s * kernel(s) * (np.exp(-rho * (s - d)**2)
                                - np.exp(-rho * (s + d)**2))
    return np.sqrt(rho / np.pi) / d * quad(integrand, 0, 20, epsabs=1e-12,
                                           limit=200)[0]


for rho_t, d_t in ((0.7, 1.3), (2.5, 0.4)):
    ref = radial_average(lambda s: np.exp(-GAMMA * s), rho_t, d_t)
    assert abs(mean_slater(np.array(rho_t), np.array(d_t**2)) - ref) < 1e-8
    ref = radial_average(lambda s: 1 / s if s > 0 else 0.0, rho_t, d_t)
    assert abs(mean_coulomb(rho_t, d_t**2) - ref) < 1e-8


def fragment_basis(x_shift):
    """Exponents, centres and a flag marking the orbital basis."""
    items = []
    for zc in (0.0, BOND):
        items += [(a, (0, 0, zc), True) for a in (0.2, 0.8, 3.2)]
    for zc, a_off in ((0.0, 0.8), (BOND, 0.5)):
        items += [(a, (0, 0, zc), False) for a in (0.4, 1.6)]
        for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1)):
            items.append((a_off, (dx, dy, zc), False))
    return [(a, (c[0] + x_shift, c[1], c[2]), o) for a, c, o in items]


def integrals(basis, nuclei):
    ex = np.array([b[0] for b in basis])
    ce = np.array([b[1] for b in basis], float)
    n = len(ex)
    i, j = np.triu_indices(n)
    p = ex[i] + ex[j]
    red = ex[i] * ex[j] / p
    d2 = np.sum((ce[i] - ce[j])**2, axis=1)
    mid = (ex[i, None] * ce[i] + ex[j, None] * ce[j]) / p[:, None]
    norm = (4 * ex[i] * ex[j] / np.pi**2)**0.75
    s = norm * (np.pi / p)**1.5 * np.exp(-red * d2)
    core = red * (3 - 2 * red * d2) * s
    for charge, pos in nuclei:
        dist2 = np.sum((mid - np.array(pos))**2, axis=1)
        core -= charge * s * mean_coulomb(p * SMEAR / (p + SMEAR), dist2)
    rho = p[:, None] * p / (p[:, None] + p)
    dist2 = sum((mid[:, None, k] - mid[None, :, k])**2 for k in range(3))
    ss = np.outer(s, s)
    idx = np.zeros((n, n), int)
    idx[i, j] = idx[j, i] = np.arange(len(i))
    flat = idx.ravel()

    def unpack(m):
        return m[np.ix_(flat, flat)].reshape(n, n, n, n)
    coul = unpack(ss * mean_coulomb(rho, dist2))
    slat = unpack(-ss * mean_slater(rho, dist2) / GAMMA)
    return s[idx], core[idx], coul, slat


def fock(core, coul, dens):
    return (core + 2 * np.einsum('mnls,ls->mn', coul, dens)
            - np.einsum('mlns,ls->mn', coul, dens))


def make_system(shifts, guess=None):
    """Hartree-Fock in the orbital basis, then all matrices for pair theory."""
    basis, nuclei = [], []
    for x in shifts:
        basis += fragment_basis(x)
        nuclei += [(CHARGES[0], (x, 0, 0)), (CHARGES[1], (x, 0, BOND))]
    S, core, coul, slat = integrals(basis, nuclei)
    obs = np.array([k for k, b in enumerate(basis) if b[2]])
    cab = np.array([k for k, b in enumerate(basis) if not b[2]])
    n, no = len(basis), 2 * len(shifts)
    oo = np.ix_(obs, obs)
    s_o, h_o = S[oo], core[oo]
    g_o = coul[np.ix_(obs, obs, obs, obs)]
    dens = np.zeros_like(s_o) if guess is None else (guess @ guess.T)[oo]
    for _ in range(1000):
        eps, c = eigh(fock(h_o, g_o, dens), s_o)
        new = c[:, :no] @ c[:, :no].T
        change = np.max(np.abs(new - dens))
        if change < 1e-10:
            break
        dens = (dens + new) / 2
    assert change < 1e-10
    e_hf = np.sum(new * (h_o + fock(h_o, g_o, new)))
    orbs = np.zeros((n, len(obs)))
    orbs[obs] = c
    occ, vir = orbs[:, :no], orbs[:, no:]
    if guess is not None:        # occupied orbitals localized on the fragments
        left, _, right = np.linalg.svd(occ.T @ S @ guess)
        occ = occ @ left @ right
    comp = np.eye(n)[:, cab]
    comp = comp - orbs @ (orbs.T @ S @ comp)
    val, vec = np.linalg.eigh(comp.T @ S @ comp)
    comp = comp @ vec / np.sqrt(val)
    W = np.hstack([vir, comp])
    F = fock(core, coul, occ @ occ.T)
    nw = W.shape[1]

    def pair_matrix(t):
        m = np.einsum('mnls,ni,sj->mlij', t, occ, occ, optimize=True)
        m = np.einsum('mlij,ma,lb->abij', m, W, W, optimize=True)
        return m.reshape(nw * nw, no * no)
    is_v = np.arange(nw) < vir.shape[1]
    fw = W.T @ F @ W
    one = np.eye(nw)
    return dict(G=pair_matrix(coul), f=pair_matrix(slat), Fo=occ.T @ F @ occ,
                A=np.kron(fw, one) + np.kron(one, fw), Fw=fw, occ=occ, no=no,
                vv=np.flatnonzero(np.outer(is_v, is_v).ravel()), ehf=e_hf,
                eps=eps, nv=vir.shape[1], nw=nw)


# ---------- Hylleraas energy for given geminal amplitudes -------------------
def swap_index(no):
    return np.arange(no * no).reshape(no, no).T.ravel()


def pair_energy(system, amp, rot=None, whole_space=False, parts=False):
    """Energy minimized over conventional amplitudes; amp is C[(kl),(ij)]."""
    no = system['no']
    rot = np.eye(no) if rot is None else rot
    rr = np.kron(rot, rot)
    G, A = system['G'] @ rr, system['A']
    fo = rot.T @ system['Fo'] @ rot
    B = np.kron(fo, np.eye(no)) + np.kron(np.eye(no), fo)
    vv = np.arange(len(A)) if whole_space else system['vv']
    U = system['f'] @ rr @ amp
    U[vv] = 0.0
    rhs = -(G[vv] + A[vv] @ U)
    U[vv] = solve_sylvester(A[np.ix_(vv, vv)], -B, rhs)
    U_tilde = 2 * U - U[:, swap_index(no)]
    linear = 2 * np.sum(U_tilde * G)
    quadratic = np.sum(U_tilde * (A @ U - U @ B))
    if parts:
        return linear, quadratic
    return linear + quadratic


def sp_amplitudes(no):
    unit = np.eye(no * no)
    return 3 / 8 * unit + 1 / 8 * unit[:, swap_index(no)]


def optimized_diagonal(system, rot=None):
    """Optimize a singlet amplitude per pair and a triplet one where i != j."""
    no = system['no']
    mats, labels = [], []
    for i in range(no):
        for j in range(i, no):
            for sign in ((1,) if i == j else (1, -1)):
                m = np.zeros((no * no, no * no))
                a, b = i * no + j, j * no + i
                if i == j:
                    m[a, a] = 1.0
                else:
                    m[a, a] = m[b, b] = 0.5
                    m[a, b] = m[b, a] = 0.5 * sign
                mats.append(m)
                kind = 'singlet' if sign == 1 else 'triplet'
                labels.append(f'{i + 1}{j + 1} {kind}')
    k = len(mats)
    e0 = pair_energy(system, 0 * mats[0], rot)
    e1 = np.array([pair_energy(system, m, rot) for m in mats])
    hess = np.zeros((k, k))
    for a in range(k):
        for b in range(a, k):
            e2 = pair_energy(system, mats[a] + mats[b], rot)
            hess[a, b] = hess[b, a] = e2 - e1[a] - e1[b] + e0
    grad = e1 - e0 - np.diag(hess) / 2
    coef = -np.linalg.lstsq(hess, grad, rcond=1e-9)[0]
    return e0 + grad @ coef / 2, coef, labels


def mix(no, pairs, angle):
    rot = np.eye(no)
    for i, j in pairs:
        g = np.eye(no)
        g[i, i] = g[j, j] = np.cos(angle)
        g[i, j], g[j, i] = -np.sin(angle), np.sin(angle)
        rot = rot @ g
    return rot


# ---------- one fragment ----------------------------------------------------
frag = make_system([0.0])
none = np.zeros((4, 4))
e_mp2 = pair_energy(frag, none)
e_all = pair_energy(frag, none, whole_space=True)
lin_sp, quad_sp = pair_energy(frag, sp_amplitudes(2), parts=True)
e_sp = lin_sp + quad_sp

nv, nw = frag['nv'], frag['nw']
g4 = frag['G'].reshape(nw, nw, 2, 2)[:nv, :nv]
ev, eo = np.diag(frag['Fw'])[:nv], np.diag(frag['Fo'])
den = (ev[:, None, None, None] + ev[None, :, None, None]
       - eo[None, None, :, None] - eo[None, None, None, :])
e_sum = -np.sum(g4 * (2 * g4 - g4.transpose(0, 1, 3, 2)) / den)
assert abs(e_sum - e_mp2) < 1e-9

angle = np.pi / 4
rot2 = mix(2, [(0, 1)], angle)
e_sp_rot = pair_energy(frag, sp_amplitudes(2), rot2)
e_diag, c_diag, names = optimized_diagonal(frag)
e_diag_rot = optimized_diagonal(frag, rot2)[0]
assert abs(e_sp_rot - e_sp) < 1e-10
assert abs(e_diag_rot - e_diag) > 1e-7
assert e_all <= e_diag + 1e-10 and e_diag <= e_sp + 1e-10

# ---------- two identical fragments -----------------------------------------
# The SCF threshold leaves only the first digit of the 1000-bohr excess firm.
distances = [10.0, 100.0, 1000.0]
excess, cross_norm = [], []
for dist in distances:
    pair = make_system([0.0, dist], block_diag(frag['occ'], frag['occ']))
    excess.append(pair_energy(pair, sp_amplitudes(4)) - 2 * e_sp)
    cross_norm.append(np.linalg.norm(pair['f'][:, 0 * 4 + 2]))
assert abs(excess[0]) > abs(excess[2]) and abs(excess[2]) < 1e-8
assert cross_norm[0] > cross_norm[1] and cross_norm[2] < 1e-12

rot4 = mix(4, [(0, 3), (1, 2)], angle)     # unlike orbitals of A and B mixed
sp_mixed = pair_energy(pair, sp_amplitudes(4), rot4) - 2 * e_sp
diag_local = optimized_diagonal(pair)[0] - 2 * e_diag
diag_mixed = optimized_diagonal(pair, rot4)[0] - 2 * e_diag
assert abs(sp_mixed) < 1e-8
assert abs(diag_local) < 1e-8
assert abs(diag_mixed) > 1e-7

# ---------- printed numbers -------------------------------------------------
to_kj = constants.value('Hartree energy') * constants.N_A / 1000
for l, slope in enumerate(slopes):
    print(f'first-order cusp slope, l={l}: {slope:.4f} 1/bohr')
print(f'direct amplitude from slopes: {direct:.4f}')
print(f'exchanged amplitude from slopes: {exchanged:.4f}')
print(f'residual spread at coalescence, (3/8,1/8): {spread_sp:.1e} a.u.')
print(f'residual spread at coalescence, (1/2,0): {spread_half:.4f} a.u.')
print(f'independent unitary-invariant tensors: {n_invariant}')
print(f'charges: {CHARGES[0]}, {CHARGES[1]} e; separation {BOND} bohr')
print(f'smearing exponent: {SMEAR} bohr^-2; gamma: {GAMMA} 1/bohr')
print(f'orbital basis size: {nv + 2}; complementary functions: {nw - nv}')
print(f'occupied orbital energies: {eo[0]:.5f}, {eo[1]:.5f} hartree')
print(f'lowest virtual orbital energy: {ev[0]:.5f} hartree')
print(f'electronic Hartree-Fock energy: {frag["ehf"]:.6f} hartree')
print(f'MP2, orbital basis: {e_mp2:.8f} hartree')
print(f'SP linear part: {lin_sp:.8f} hartree')
print(f'SP quadratic part: {quad_sp:.8f} hartree')
print(f'MP2-F12 with SP amplitudes: {e_sp:.8f} hartree')
print(f'MP2-F12 with SP amplitudes: {e_sp * to_kj:.3f} kJ/mol')
print(f'SP change from orbital-basis MP2: {e_sp - e_mp2:.8f} hartree')
print(f'MP2, whole space, no occ-comp Fock coupling: {e_all:.8f} hartree')
share = 100 * (e_sp - e_mp2) / (e_all - e_mp2)
print(f'SP share of MP2 gain within model space: {share:.1f} percent')
print(f'optimized diagonal energy: {e_diag:.8f} hartree')
for name, value in zip(names, c_diag):
    print(f'optimized amplitude, pair {name}: {value:.4f}')
print(f'rotation angle of occupied orbitals: {np.degrees(angle):.0f} degrees')
print(f'SP energy change on rotation: {e_sp_rot - e_sp:.1e} hartree')
print(f'diagonal change on rotation: {e_diag_rot - e_diag:.3e} hartree')
for dist, ex, cn in zip(distances, excess, cross_norm):
    print(f'SP E(AB)-2E(A) at {dist:.0f} bohr: {ex:.2e} hartree')
    print(f'cross-pair geminal norm at {dist:.0f} bohr: {cn:.1e} bohr')
print(f'SP E(AB)-2E(A), mixed, 1000 bohr: {sp_mixed:.1e} hartree')
print(f'diagonal E(AB)-2E(A), localized: {diag_local:.1e} hartree')
print(f'diagonal E(AB)-2E(A), mixed: {diag_mixed:.3e} hartree')
print('ALL CHECKS PASSED')
```

Output:

```
first-order cusp slope, l=0: 0.5000 1/bohr
first-order cusp slope, l=1: 0.2500 1/bohr
first-order cusp slope, l=2: 0.1665 1/bohr
direct amplitude from slopes: 0.3750
exchanged amplitude from slopes: 0.1250
residual spread at coalescence, (3/8,1/8): 1.2e-04 a.u.
residual spread at coalescence, (1/2,0): 1.1268 a.u.
independent unitary-invariant tensors: 2
charges: 2.5, 1.5 e; separation 2.0 bohr
smearing exponent: 4.0 bohr^-2; gamma: 1.0 1/bohr
orbital basis size: 6; complementary functions: 12
occupied orbital energies: -0.99695, -0.30764 hartree
lowest virtual orbital energy: 0.69856 hartree
electronic Hartree-Fock energy: -5.610765 hartree
MP2, orbital basis: -0.01464706 hartree
SP linear part: -0.05913474 hartree
SP quadratic part: 0.02403348 hartree
MP2-F12 with SP amplitudes: -0.03510126 hartree
MP2-F12 with SP amplitudes: -92.158 kJ/mol
SP change from orbital-basis MP2: -0.02045420 hartree
MP2, whole space, no occ-comp Fock coupling: -0.04003774 hartree
SP share of MP2 gain within model space: 80.6 percent
optimized diagonal energy: -0.03889954 hartree
optimized amplitude, pair 11 singlet: 0.6978
optimized amplitude, pair 12 singlet: 0.7847
optimized amplitude, pair 12 triplet: 0.6225
optimized amplitude, pair 22 singlet: 0.9047
rotation angle of occupied orbitals: 45 degrees
SP energy change on rotation: 6.9e-18 hartree
diagonal change on rotation: 1.442e-04 hartree
SP E(AB)-2E(A) at 10 bohr: -5.81e-06 hartree
cross-pair geminal norm at 10 bohr: 4.7e-05 bohr
SP E(AB)-2E(A) at 100 bohr: -4.49e-09 hartree
cross-pair geminal norm at 100 bohr: 2.2e-17 bohr
SP E(AB)-2E(A) at 1000 bohr: -4.28e-12 hartree
cross-pair geminal norm at 1000 bohr: 0.0e+00 bohr
SP E(AB)-2E(A), mixed, 1000 bohr: -4.3e-12 hartree
diagonal E(AB)-2E(A), localized: -2.0e-12 hartree
diagonal E(AB)-2E(A), mixed: 5.796e-04 hartree
ALL CHECKS PASSED
```
